Notes: Sn on the Ga site of GaP, spin-valley splitting of 1s(T2)

The assumption I want to test: spin-orbit coupling acts inside 1s(T2) and does not mix it with 1s(E).

Model. I assume six equivalent ⟨100⟩ valleys and site symmetry Td, and keep only their 1s states. These form A1 + E + T2. I use real orbitals: t_x, t_y, t_z for T2, and e_x, e_y, e_z, the even combinations of each ± valley pair, for A1 + E. With S = σ/2 (dimensionless), the coupling is H_so = Σ_a A_a S_a. The orbital operators A_a form an axial vector and are odd under time reversal, so their matrix elements between real orbitals are imaginary.

Where the assumption enters. Inside T2, symmetry leaves one constant: A_a → λL_a, with L = 1 and (L_c)_ab = −iε_cab. Then λL·S gives

Γ7 (j = 1/2): −λ
Γ8 (j = 3/2): +λ/2
splitting δ₀ = 3λ/2.

Each e_a is unchanged by the twofold rotations about x, y and z, while every A_a is reversed by two of them. So A1 (Γ6 with spin) and E (Γ8 with spin) have no first-order shift. But T2 and E both contain a Γ8, and by projecting onto T2 I discarded their coupling.

Restoring it. The twofold rotations let A_z connect the e orbitals to t_z alone. The mirror x↔y reverses A_z, keeps t_z and swaps e_x with e_y. What survives is

⟨t_z|A_z|ε_z⟩ = iκ, ε_z = (e_x − e_y)/√2,

and its cyclic partners. A1, the symmetric sum of the e_a, drops out. The three ε_a span E and overlap: ⟨ε_a|ε_b⟩ = −1/2 for a ≠ b.

Let E lie Δ above T2, with |λ|, |κ| ≪ Δ. With V = Σ_a iκ|t_a⟩⟨ε_a|S_a, second-order perturbation theory adds −VV†/Δ within T2. Using S_a² = 1/4 and S_aS_b = (i/2)Σ_c ε_abc S_c for a ≠ b, I get

VV† = (κ²/4)(1 + L·S).

This vanishes for Γ7, as it must, since E contains no Γ7. For Γ8 it equals 3κ²/8. Hence

δ ≈ 3λ/2 − 3κ²/(8Δ).

For λ > 0 the splitting shrinks by the fraction κ²/(4λΔ).

Size. For a model of this donor I assume λ = 1 meV, κ = 2 meV and Δ = 20 meV.

First-order splitting: 1.50 meV
Correction: −0.0750 meV, or 5.0% of it
Corrected splitting: 1.425 meV
Full diagonalisation of the twelve states: 1.423 meV

The correction is quadratic in κ, so my choice of κ matters: doubling it raises the second-order term to 0.300 meV, or 20% of δ₀. These numbers belong to the assumed model; they are not measured values for Sn in GaP.

Consequence for a fit: if I read λ off a splitting as 2δ/3, I obtain λ − κ²/(4Δ) to this order. In the model that is 0.950 meV instead of 1 meV. The splitting alone cannot separate λ from κ²/Δ. If the E–A1 spacing without spin-orbit coupling is known independently, the E level supplies the missing information: its Γ8 quartet moves up by 3κ²/(8Δ) in second order, while A1 stays put, so the E–A1 spacing differs from that known value by this amount.